# Why a GW gap can look converged while its valence edge is not

**Question.** A GW calculation for a gate oxide is repeated with more and more empty states. The band gap soon stops moving, yet the valence band edge, measured from the average electrostatic potential, is still drifting. How can the difference of two energies settle before either of them, and what does this do to the band offset between the oxide and silicon?

## What the empty states do

The correlation part of the GW self-energy describes an electron that polarizes its surroundings. In second-order language, the electron in state $n$ gives momentum $\mathbf Q$ to the other electrons, passes through an intermediate state $m$, and returns. Each empty state $m$ above the edge lowers its energy. A sum that stops at some energy $E_{\rm cut}$ lacks part of this lowering, so the computed edge is too high.

The missing states have large momentum. To reach one, the electron must receive a large $Q$, and so sharp a kick depends little on whether it started at the valence or the conduction edge. If both edge states see about the same electron density, they therefore lack nearly the same lowering, which drops out of the gap. It need not drop out between two materials, because its size depends on how many electrons there are to be polarized.

To give this argument a size, take a model in which every step can be carried out. Atomic units are used in the derivation, and energies are measured from the average potential of the crystal. The self-energy is evaluated once, with mean-field states and at their energies $E_n$. The screening is that of a uniform medium with one plasmon pole at each $Q$:

$$\epsilon^{-1}(Q,\omega)-1=\frac{\omega_p^2}{\omega^2-\omega_Q^2},\qquad \omega_Q=\omega_0+\frac{Q^2}{2}.$$

Here $\omega_p^2=4\pi \bar n$, with $\bar n$ the density of valence electrons. At large $Q$ the pole tends to $Q^2/2$, the energy of an electron struck from near rest. Setting $Q=\omega=0$ gives $1/\epsilon_\infty-1=-\omega_p^2/\omega_0^2$, hence $\omega_0=\omega_p/\sqrt{1-1/\epsilon_\infty}$. The screening is held fixed while the number of empty states in the self-energy changes.

## From the self-energy to a sum over states

Multiply $\epsilon^{-1}-1$ by the Coulomb interaction $4\pi/Q^2$ and split it into partial fractions:

$$W_c=g(Q)\left[\frac1{\omega-\omega_Q+i\eta}-\frac1{\omega+\omega_Q-i\eta}\right],\qquad g(Q)=\frac{4\pi}{Q^2}\,\frac{\omega_p^2}{2\omega_Q}.$$

The self-energy is $(i/2\pi)\int d\omega\,G(E_n+\omega)W_c(\omega)$. An empty state contributes $1/(E_n+\omega-\varepsilon_m+i\eta)$ to $G$, with its pole in the lower half plane. The integrand falls as $\omega^{-3}$, so the contour may be closed above, where the one pole is $\omega=-\omega_Q$. Its residue is $-g/(E_n-\omega_Q-\varepsilon_m)$, and the prefactor $(i/2\pi)(2\pi i)=-1$ reverses the sign. The empty states thus give

$$\Sigma_n=\sum_{m}\int\!\frac{d^3Q}{(2\pi)^3}\;\frac{g(Q)\,|\langle m|e^{-i\mathbf Q\cdot\mathbf r}|n\rangle|^2}{E_n-\varepsilon_m-\omega_Q}.$$

At both edges the empty states have $\varepsilon_m\ge E_n$, so every term in this sum is negative. The occupied states add separate terms, which do not depend on the cutoff. Let $T_n<0$ be the part with $\varepsilon_m>E_{\rm cut}$. Leaving it out raises the edge by $-T_n$.

## Where a kicked electron lands

For fixed $\mathbf Q$, the squared matrix elements form a distribution over the energies $\varepsilon_m$. Its first moments follow without knowing the states. Completeness gives total weight

$$\sum_m|\langle m|e^{-i\mathbf Q\cdot\mathbf r}|n\rangle|^2=1 .$$

This sum includes the occupied states, but at large $Q$ the weight lies far above them.

Take $H=p^2/2+V(\mathbf r)$ with a local potential. The exponential shifts $\mathbf p$ to $\mathbf p-\mathbf Q$ and leaves $V$ unchanged, so

$$e^{i\mathbf Q\cdot\mathbf r}He^{-i\mathbf Q\cdot\mathbf r}=H+\frac{Q^2}{2}-\mathbf Q\cdot\mathbf p .$$

At the band edges considered here $\langle\mathbf p\rangle=0$, and the mean of $\varepsilon_m$ is $E_n+Q^2/2$. Subtracting this mean and acting on $|n\rangle$ leaves $(H-E_n-\mathbf Q\cdot\mathbf p)|n\rangle=-\mathbf Q\cdot\mathbf p\,|n\rangle$. The variance is the squared length of this vector, $\langle(\mathbf Q\cdot\mathbf p)^2\rangle$. Averaged over the directions of $\mathbf Q$,

$$\sigma^2=\frac{Q^2\langle p^2\rangle}{3}=\frac{2K_nQ^2}{3},$$

where $K_n=\langle p^2\rangle/2$ is the kinetic energy of the edge state.

The mean grows as $Q^2$ and the width as $Q$, so the distribution becomes relatively sharp. Measured from $E_n$, its centre is the same for both edges. This is the mechanism in precise form: on average the electron lands at $Q^2/2$ above its starting point, whatever that point was.

## The common shift

Neglect the width first. A kick leads above the cutoff when $Q^2/2>E_{\rm cut}-E_n$, that is, when $Q>Q_n$ with $Q_n^2=2(E_{\rm cut}-E_n)$. The denominator becomes $-(Q^2/2+\omega_Q)=-(Q^2+\omega_0)$, and $E_n$ has cancelled from it. The angular integration turns $d^3Q/(2\pi)^3$ into $Q^2dQ/(2\pi^2)$, and

$$\frac{Q^2g}{2\pi^2}=\frac{\omega_p^2}{\pi\omega_Q}=\frac{2\omega_p^2}{\pi(Q^2+2\omega_0)} .$$

The missing part is therefore

$$T_n^{(0)}=-\frac{2\omega_p^2}{\pi}\int_{Q_n}^{\infty}\frac{dQ}{(Q^2+2\omega_0)(Q^2+\omega_0)} .$$

The two factors in the denominator differ by $\omega_0$, so the integrand equals $[1/(Q^2+\omega_0)-1/(Q^2+2\omega_0)]/\omega_0$. With $\int_{Q_n}^\infty dQ/(Q^2+a^2)=a^{-1}\arctan(a/Q_n)$,

$$T_n^{(0)}=-\frac{2\omega_p^2}{\pi\omega_0}\left[\frac{\arctan(\sqrt{\omega_0}/Q_n)}{\sqrt{\omega_0}}-\frac{\arctan(\sqrt{2\omega_0}/Q_n)}{\sqrt{2\omega_0}}\right].$$

One function serves both edges. They differ here only through $Q_n$: the conduction edge starts higher, so a fixed cutoff cuts off its kicks a little sooner.

For $E_{\rm cut}\gg\omega_0,|E_n|$ the integrand is $Q^{-4}$ and its integral is $Q_n^{-3}/3$. Inserting $\omega_p^2=4\pi\bar n$,

$$T\to-\frac{8\bar n}{3}(2E_{\rm cut})^{-3/2}.$$

A cell of volume $\Omega$ has $N=\Omega(2E_{\rm cut})^{3/2}/(6\pi^2)$ spatial orbitals below the cutoff, from the volume of a sphere in momentum space. With $N_{\rm el}=\bar n\Omega$ electrons per cell,

$$T\to-\frac{4}{9\pi^2}\,\frac{N_{\rm el}}{N}\quad\text{(hartree)}.$$

The absolute edge thus converges as slowly as $1/N$, with a prefactor set by the number of electrons.

## What is left in the gap

The width gives the next correction. Write $u=Q^2/2$ and $D=E_{\rm cut}-E_n$. Averaging a function $F$ over a narrow distribution centred at $u$ gives $F(u)+\tfrac12\sigma^2F''(u)$. Here $F(\varepsilon)=\theta(\varepsilon-D)/(\varepsilon+\omega_0+u)$. It contains a step, but the integral over $u$ moves the derivatives of the step onto smooth factors. Using $\tfrac12\sigma^2=2K_nu/3$ and $dQ=du/\sqrt{2u}$, the weight multiplying $F''$ is

$$w(u)=\frac{\omega_p^2}{\pi(\omega_0+u)}\,\frac{2K_nu}{3\sqrt{2u}}=\frac{\omega_p^2K_n}{3\pi}\,\frac{\sqrt{2u}}{\omega_0+u}.$$

The second derivative of a product has three parts: the step times the second derivative of the fraction, twice a delta function times its first derivative, and the derivative of a delta function times the fraction. Integrating the last part by parts,

$$\delta T_n=-\left[\int_D^\infty\!\frac{2w\,du}{(2u+\omega_0)^3}-\frac{2w(D)}{(2D+\omega_0)^2}-\frac{d}{du}\frac{w}{2u+\omega_0}\Big|_{D}\right].$$

At high cutoff $w\to c\,u^{-1/2}$ with $c=\sqrt2\,\omega_p^2K_n/(3\pi)$. The three terms in the bracket become $\tfrac1{10}$, $-\tfrac12$ and $+\tfrac34$ times $cD^{-5/2}$, with sum $0.35\,cD^{-5/2}$. In the same limit $T_n^{(0)}=-\omega_p^2D^{-3/2}/(3\sqrt2\,\pi)$, so

$$\frac{\delta T_n}{T_n^{(0)}}\to0.35\cdot2\,\frac{K_n}{D}=0.7\,\frac{K_n}{E_{\rm cut}-E_n}.$$

A direct integral for a free electron whose momentum is one tenth of the cutoff momentum gives the coefficient 0.699.

Now expand $(E_{\rm cut}-E_n)^{-3/2}$ to first order in $E_n/E_{\rm cut}$. Each tail is the common one times $1+(1.5E_n+0.7K_n)/E_{\rm cut}$, and with $E_g=E_c-E_v$

$$\frac{T_c-T_v}{T}\simeq\frac{1.5\,E_g+0.7\,(K_c-K_v)}{E_{\rm cut}} .$$

For a uniform density, this answers the first half of the question. The edge error falls as $E_{\rm cut}^{-3/2}$, while the gap error carries a further factor, which for the model crystals below is a few electronvolts over $E_{\rm cut}$, and falls as $E_{\rm cut}^{-5/2}$. The two terms in the numerator can also oppose each other, when the valence state has the larger kinetic energy.

## Numbers for an oxide and for silicon

Two model crystals take their cell volume, electron count, gap and dielectric constant from rough typical values for HfO₂ and Si. The oxide has a cell of 0.035 nm³ with 16 valence electrons, a gap of 6.0 eV and $\epsilon_\infty=4.4$. Silicon has 0.040 nm³, 8 electrons, 1.1 eV and 12. In each, the states are those of a cubic crystal with potential $-A\sum_i\cos(2\pi x_i/a)$, where $A$ is solved for to give the gap. One filled band stands in for the real valence bands, while the screening uses the full electron count.

For the oxide $\omega_p=25.1$ eV, $\omega_0=28.6$ eV and $E_v=-3.30$ eV. At $E_{\rm cut}=100$ eV this means $D=103.3$ eV, or 3.80 hartree, and $Q_n=2.76$. With $\omega_0=1.05$ and $\omega_p^2=0.851$, the arctangent formula gives

$$T_v^{(0)}\approx-0.516\,(0.3475-0.3341)\approx-0.0069\ \text{hartree}\approx-0.19\ \text{eV}.$$

The width adds several meV. The sum over the crystal's own states, with cutoffs averaged over ±10% to smooth the steps of the state count, tests the formula. From 100 to 300 eV the oxide's valence edge falls by 152.3 meV in the explicit sum and 152.8 meV by the formula; its gap narrows by 11.8 meV in both. For silicon the edge falls by 81.7 meV in both, and the gap widens by 1.0 meV in both.

With the formula supplying the states beyond 300 eV, the remaining errors are as follows. A positive sign means an edge too high or a gap too wide. Finer sampling of $\mathbf Q$ moves the edge entries by less than 1 meV and the gap entries by about 0.1 meV.

| Cutoff (eV) | Oxide $N$ | Oxide $E_v$ (meV) | Oxide gap (meV) | Si $N$ | Si $E_v$ (meV) | Si gap (meV) |
|---|---|---|---|---|---|---|
| 75 | 52 | 280 | 24.0 | 59 | 153 | −1.4 |
| 100 | 80 | 197 | 12.7 | 91 | 102 | −1.1 |
| 150 | 146 | 116 | 4.9 | 167 | 57 | −0.5 |
| 200 | 225 | 78 | 2.5 | 257 | 37 | −0.3 |

Someone who watches the oxide gap while going from 80 to 146 orbitals sees it change by 8 meV and may well stop. Over the same step the valence edge moves by 81 meV, with 116 meV still to go.

The simple ratio accounts for the sizes. For the oxide $K_v=11.87$ eV and $K_c=7.65$ eV, so it gives $(9.0-3.0)/100=6\%$, against $12.7/197=6.4\%$. For silicon, with 10.10 and 4.68 eV, it gives $(1.65-3.79)/100=-2.1\%$, against $-1.1\%$. The sign is right: in silicon the kinetic term outweighs the gap term. The magnitude is rough because $\omega_0$ is not small compared with 100 eV, which weakens both terms. In the oxide the two reductions largely cancel, so the closer agreement there is partly accidental. The finite $\omega_0$ is also the main reason why the limiting $1/N$ law, $4\cdot16/(9\pi^2\cdot80)$ hartree or 245 meV, overestimates the 197 meV in the table.

## Why the offset inherits the error

Hold the density and the interface dipole fixed, so that the average potentials on the two sides keep their alignment. The valence offset $E_v^{\rm Si}-E_v^{\rm ox}$ then has the error

$$|T_v^{\rm Si}|-|T_v^{\rm ox}|=102-197\approx-94\ \text{meV}$$

at a common cutoff of 100 eV. The last digit comes from unrounded values and is uncertain by about 1 meV, since finer sampling of $\mathbf Q$ gives −94.6 meV. The barrier for holes is too low by 0.09 eV, or 3.6 $kT$ at 300 K. The conduction offset $E_c^{\rm ox}-E_c^{\rm Si}$ is too large by 108 meV. The two errors add up to 14 meV, which is the error in the difference of the two gaps. Gap convergence controls this sum; it says nothing about how the sum is shared between the offsets.

The $1/N$ law suggests two remedies. The first is extrapolation. A straight line in $1/N$ through the oxide's last two valence entries has slope $38/(1/146-1/225)\approx15\,800$ meV, and predicts a remaining error of $15\,800/225\approx70$ meV at $N=225$. The actual value is 78 meV, so extrapolation leaves about 8 meV.

The second is to use equal numbers of orbitals per electron in two separate bulk calculations, since the leading error depends on $N_{\rm el}/N$. The oxide at $N=225$ has 14 orbitals per electron. Silicon then needs $N\approx112$, where interpolation in $1/N$ between its table entries gives about 83 meV. The offset error drops to about 5 meV, although each edge is still off by some 80 meV. This rule relies on the uniform screening of the model, and a single interface cell with one cutoff cannot follow it.

## When the cancellation fails

The largest simplification is the uniform electron density. At large $Q$ the electron polarizes the charge close to it, so what matters is the density where the edge state lives. In a periodic density $n(\mathbf r)=\sum_{\mathbf G}n_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$, the interaction also couples $\mathbf Q$ to $\mathbf Q'=\mathbf Q-\mathbf G$. For fixed $\mathbf G$ and large $Q$, the strength of this coupling tends to the uniform one times $n_{\mathbf G}/\bar n$. The sum over intermediate states, whose energy denominators are then nearly equal, gives $\langle e^{i\mathbf G\cdot\mathbf r}\rangle_n$ by completeness. Adding all $\mathbf G$,

$$T_n\;\to\;T\sum_{\mathbf G}\frac{n_{\mathbf G}}{\bar n}\langle e^{i\mathbf G\cdot\mathbf r}\rangle_n=T\,\frac{\langle n(\mathbf r)\rangle_n}{\bar n}.$$

Two edges in regions of different density have different leading tails, and the gap then converges as slowly as the edges.

Take $n=\bar n\,[1+0.1\sum_i\cos(2\pi x_i/a)]$ in the oxide. The sum of cosines averages 1.851 in the valence state and 0.605 in the conduction state. For the states between 100 and 300 eV the local rule predicts extra errors of $0.185\times152\approx28$ meV and $0.0605\times164\approx10$ meV. With the pole of this coupling placed at $\omega_0+(Q^2+Q'^2)/4$, the explicit sums give 24.8 and 9.0 meV. (The model does not fix that choice: a pole at $\omega_0+|\mathbf Q\cdot\mathbf Q'|/2$ gives 26.5 and 9.6 meV, which shifts the gap figure below by about 1 meV.) The gap error changes by −15.9 meV, enough to reverse the 11.8 meV found for the uniform medium over the same range. A gap error can thus pass through zero where the slow density contribution cancels the faster one of the uniform medium, which is another way to look converged.

With the pole energies held fixed, as here, the effect is linear in the amplitude. At 0.3, close to the limit of one third beyond which this density would turn negative, the gap error over this range would be about $12-48=-36$ meV, and that of the valence edge about $152+74=226$ meV. The gap still looks much better than the edge in this model, but no longer because of the extra power of $E_{\rm cut}$.

Two other effects were sized at 100 eV. A calculation may also truncate the states that build the screening. If this is imitated by removing the modes with $Q^2/2>100$ eV, the valence error grows by a little over 40 meV and the gap error changes by about −15 meV. The quasiparticle energy also responds to a change of self-energy with a factor $Z$. The momentum mesh used here gives 0.88 at both edges, and finer sampling of small $Q$ lowers this to about 0.87. The factor reduces the oxide's valence error from 197 to about 170 meV and its gap error from 12.7 to between 11 and 12 meV.

Set beside real HfO₂ and Si, the cell volumes, gaps and dielectric constants are typical, but the single cosine band is not. The valence states of HfO₂ are mainly oxygen p states and its lowest conduction states mainly hafnium d states, so the edges sample different surroundings. Uniform density is the assumption that the real oxide breaks most clearly. An oxygen p orbital is compact, and the valence density inside it is several times the cell average, far beyond the 10% wave. By the local rule, the oxide's valence tail at high cutoff can then be several times that of the model, and the gap may converge as slowly as the edges. So compact an orbital also has a kinetic energy several times the model's 11.87 eV. At 100 eV neither the local rule nor the narrow-width expansion is then accurate, and the kinetic term would change the gap error noticeably even at uniform density. The semicore electrons of hafnium, left out of the count of 16, would add to the density. Once the cutoff lies far above their excitation energies, the local rule says that they also add to the tail of any edge state that overlaps them. Nonlocal pseudopotentials add terms to the mean energy used above. The 94 meV therefore belongs to the model crystals. It shows how an offset error can hide behind a settled gap, but the error for the real pair may be several times larger, and the number is not a correction to apply to a published value. For a real stack, the quantity to converge is each band edge relative to the average potential, on each side of the interface. The numerical output below lists the values used here.

## Computed values

```
Rough inputs and model crystals (energies from average potential)
HfO2-like: cell 0.035 nm^3, 16 electrons, gap 6.0 eV, eps_inf 4.4
  cosine strength A 8.20 eV, plasma energy 25.1 eV, w0 28.6 eV
  edge v: E -3.30 eV, K 11.87 eV, sum of <cos> 1.851
  edge c: E 2.70 eV, K 7.65 eV, sum of <cos> 0.605
Si-like: cell 0.040 nm^3, 8 electrons, gap 1.1 eV, eps_inf 12.0
  cosine strength A 4.30 eV, plasma energy 16.6 eV, w0 17.3 eV
  edge v: E 2.70 eV, K 10.10 eV, sum of <cos> 1.721
  edge c: E 3.80 eV, K 4.68 eV, sum of <cos> 0.207
Width coefficient from free-electron integral: 0.6986
Shift from cutoff 100 to 300 eV: explicit / formula (meV)
  HfO2-like: valence edge 152.3 / 152.8, gap 11.8 / 11.8
  Si-like: valence edge 81.7 / 81.7, gap -1.0 / -1.0
Error left by truncation (positive = too high or too wide)
  HfO2-like, cutoff 75 eV, 52 orbitals per cell: valence 280 meV, gap 24.0 meV
  HfO2-like, cutoff 100 eV, 80 orbitals per cell: valence 197 meV, gap 12.7 meV
  HfO2-like, cutoff 150 eV, 146 orbitals per cell: valence 116 meV, gap 4.9 meV
  HfO2-like, cutoff 200 eV, 225 orbitals per cell: valence 78 meV, gap 2.5 meV
  Si-like, cutoff 75 eV, 59 orbitals per cell: valence 153 meV, gap -1.4 meV
  Si-like, cutoff 100 eV, 91 orbitals per cell: valence 102 meV, gap -1.1 meV
  Si-like, cutoff 150 eV, 167 orbitals per cell: valence 57 meV, gap -0.5 meV
  Si-like, cutoff 200 eV, 257 orbitals per cell: valence 37 meV, gap -0.3 meV
Valence offset error at 100 eV: -94 meV
Conduction offset error at 100 eV: 108 meV
Size of valence offset error over kT at 300 K: 3.6
Neglected effects, HfO2-like crystal, cutoff 100 eV
  density wave amplitude 0.10, states 100 to 300 eV:
    added error valence 24.8 meV, conduction 9.0 meV, gap -15.9 meV
  screening also truncated: added error valence 42.2 meV, gap -14.9 meV
  renormalization factor Z: valence 0.879, conduction 0.881
    errors with Z: valence 173 meV, gap 11.7 meV
```
